# Born effective charge of GaAs from its optical phonon splitting

## Question

GaAs has two atoms in its primitive cell and the cubic zincblende structure. An undoped sample has a long-wave transverse optical (TO) phonon at \(\tilde\nu_{TO}=268\ \mathrm{cm^{-1}}\) and a longitudinal optical (LO) phonon at \(\tilde\nu_{LO}=292\ \mathrm{cm^{-1}}\). Its electronic relative permittivity, measured below the band gap and extrapolated to low frequency with the phonon contribution left out, is \(\varepsilon_\infty=10.9\). The lattice constant is roughly \(a=5.65\) Å, and the atomic masses are 69.72 u (Ga) and 74.92 u (As).

The Born charge number \(Z\) is defined by the dipole \(Ze\mathbf u\) that appears in each primitive cell, of volume \(V\), when the Ga sublattice moves by \(\mathbf u\) relative to the As sublattice at zero macroscopic electric field. SI units are used, and angular frequencies are \(\omega=2\pi c\tilde\nu\).

## Part (a)

**Find the equation of motion of \(\mathbf u\) and the polarization \(\mathbf P\) in a macroscopic field \(\mathbf E\), to linear order.**

**Answer.** In the long-wave limit neighbouring cells move alike. Moving both sublattices together changes neither the energy nor the dipole of the neutral cell, so only \(\mathbf u=\mathbf u_1-\mathbf u_2\) enters, and the two atoms have opposite Born charges. Cubic symmetry reduces every second-rank tensor to a number. To second order, the electric enthalpy per cell (the internal energy, not counting the field energy \(\tfrac12\varepsilon_0VE^2\), minus \(V\mathbf E\cdot\mathbf P\)) at given \(\mathbf u\) and \(\mathbf E\) is therefore

\[
F=\tfrac12 Ku^2-Ze\,\mathbf u\cdot\mathbf E-\tfrac12\varepsilon_0(\varepsilon_\infty-1)VE^2 .
\]

The constant \(K\) is the restoring stiffness at \(\mathbf E=0\). The electrons are assumed to follow the ions without delay.

The force on atom 1 is \(-\partial F/\partial\mathbf u=-K\mathbf u+Ze\mathbf E\), and the force on atom 2 is its opposite. Dividing each force by its mass and subtracting gives

\[
\ddot{\mathbf u}=\left(\frac1{M_1}+\frac1{M_2}\right)(-K\mathbf u+Ze\mathbf E),
\]

\[
\mu\ddot{\mathbf u}=-K\mathbf u+Ze\mathbf E,\qquad \mu=\frac{M_1M_2}{M_1+M_2}.
\]

The cell dipole is \(V\mathbf P=-\partial F/\partial\mathbf E\), so

\[
\mathbf P=\frac{Ze}{V}\mathbf u+\varepsilon_0(\varepsilon_\infty-1)\mathbf E .
\]

The same \(Z\) stands in the force and in the polarization because both come from one mixed term of \(F\).

## Part (b)

**Find the transverse and longitudinal frequencies, neglecting retardation, and solve for \(|Z|\).**

**Answer.** Without retardation \(\nabla\times\mathbf E=0\), so \(\mathbf E\) is parallel to the wavevector \(\mathbf q\). Without free charge \(\mathbf q\cdot\mathbf D=0\), where

\[
\mathbf D=\varepsilon_0\mathbf E+\mathbf P=\varepsilon_0\varepsilon_\infty\mathbf E+\frac{Ze}{V}\mathbf u .
\]

For a transverse wave \(\mathbf q\cdot\mathbf u=0\). The condition on \(\mathbf D\) then gives \(\mathbf q\cdot\mathbf E=0\), and since \(\mathbf E\) is parallel to \(\mathbf q\), it vanishes. With \(\ddot{\mathbf u}=-\omega^2\mathbf u\), the equation of motion gives \(K=\mu\omega_{TO}^2\).

For a longitudinal wave \(\mathbf D\) is parallel to \(\mathbf q\), so \(\mathbf q\cdot\mathbf D=0\) requires \(\mathbf D=0\):

\[
\mathbf E=-\frac{Ze}{\varepsilon_0\varepsilon_\infty V}\mathbf u .
\]

The minus sign makes the electric force oppose the displacement. Insertion gives

\[
-\mu\omega_{LO}^2\mathbf u=-\mu\omega_{TO}^2\mathbf u-\frac{Z^2e^2}{\varepsilon_0\varepsilon_\infty V}\mathbf u,
\]

\[
\omega_{LO}^2-\omega_{TO}^2=\frac{Z^2e^2}{\varepsilon_0\varepsilon_\infty\mu V},
\]

\[
|Z|=\frac1e\sqrt{\varepsilon_0\varepsilon_\infty\mu V(\omega_{LO}^2-\omega_{TO}^2)} .
\]

If \(Z=0\), the two frequencies coincide. At fixed \(Z\), a larger \(\varepsilon_\infty\) screens the field and reduces the splitting. Since \(Z\) enters squared, its sign needs separate knowledge; for Ga it is positive.

## Part (c)

**Evaluate \(|Z|\). What happens if the volume \(a^3\) of the conventional cube is used with the same \(\mu\)?**

**Answer.** The cube contains four primitive cells:

\[
V=\frac{(5.65)^3}{4}=45.09\ \text{Å}^3,\qquad
\mu=\frac{69.72\times74.92}{144.64}=36.11\ \mathrm u=5.997\times10^{-26}\ \mathrm{kg}.
\]

The angular frequencies are \(5.048\times10^{13}\) and \(5.500\times10^{13}\) rad/s. The difference of their squares is \(4.769\times10^{26}\ \mathrm{s^{-2}}\), and multiplying by \(\mu\) gives a stiffness difference of 28.60 N/m. Hence

\[
|Z|e=\sqrt{(8.854\times10^{-12})(10.9)(4.509\times10^{-29})(28.60)}\ \mathrm C
=3.53\times10^{-19}\ \mathrm C,
\]

\[
|Z|=2.20 .
\]

The masses are indispensable: the frequencies, permittivity and volume alone do not fix the charge. Using \(a^3\) multiplies \(V\) by four and the answer by two, giving the false value 4.40.

A relative displacement of 1 pm at zero field produces a polarization of 0.78 μC/cm². In the longitudinal mode the same displacement produces a field of magnitude 0.81 MV/cm. This field supplies the extra 28.60 N/m, which raises the stiffness from 152.8 to 181.4 N/m.

## Part (d)

**Predict the static permittivity. What does its measurement check?**

**Answer.** At frequency \(\omega\) the equation of motion gives \(\mathbf u=Ze\mathbf E/[\mu(\omega_{TO}^2-\omega^2)]\). Inserting this in \(\mathbf P\), and using \(\varepsilon=1+P/(\varepsilon_0E)\), gives

\[
\varepsilon(\omega)=\varepsilon_\infty+\frac{Z^2e^2}{\varepsilon_0\mu V(\omega_{TO}^2-\omega^2)} .
\]

By part (b), \(Z^2e^2/(\varepsilon_0\mu V)=\varepsilon_\infty(\omega_{LO}^2-\omega_{TO}^2)\). Over a common denominator,

\[
\varepsilon(\omega)=\varepsilon_\infty\frac{\omega_{LO}^2-\omega^2}{\omega_{TO}^2-\omega^2},
\qquad
\varepsilon(0)=10.9\left(\frac{292}{268}\right)^2=12.9 .
\]

A capacitance measurement can test this number if the material is semi-insulating, so that conduction is negligible at the measuring frequency. It checks the consistency of \(\varepsilon_\infty\) and the two frequencies, but not \(\mu\) or \(V\), which have dropped out. The formula holds at zero strain. GaAs is piezoelectric, and a mechanically free sample shows a permittivity larger by about 0.05, which is within the uncertainty of about 0.14 that the errors of part (e) imply.

## Part (e)

**Each line has an independent standard error of 0.5 cm⁻¹, and \(\varepsilon_\infty\) has one of 0.1. Find the error of \(|Z|\), neglecting that of \(V\). What does a common shift of both lines do?**

**Answer.** Taking the logarithm of the formula for \(|Z|\) and differentiating gives

\[
\frac{\delta Z}{Z}=\frac{\tilde\nu_{LO}\,\delta\tilde\nu_{LO}-\tilde\nu_{TO}\,\delta\tilde\nu_{TO}}{\tilde\nu_{LO}^2-\tilde\nu_{TO}^2}+\frac{\delta\varepsilon_\infty}{2\varepsilon_\infty}+\frac{\delta V}{2V}.
\]

The denominator is \(292^2-268^2=13440\ \mathrm{cm^{-2}}\). The three relative errors are \(292(0.5)/13440=1.086\%\), \(268(0.5)/13440=0.997\%\) and \(0.1/21.8=0.459\%\). Independent errors add in squares:

\[
\sqrt{1.086^2+0.997^2+0.459^2}\,\%=1.54\%,\qquad |Z|=2.20\pm0.03 .
\]

An error of 1 cm⁻¹ in one line changes \(|Z|\) by about 2%, because the splitting is a small difference of large squares. If both lines rise by 1 cm⁻¹, the numerator is only \(292-268=24\ \mathrm{cm^{-2}}\), and \(|Z|\) changes by 0.18%. Both lines should therefore be taken at the same temperature and strain. Strain in a film can also shift them unequally, and an unequal shift costs about 2% per cm⁻¹.

## Part (f)

**The sample is in fact n-type, and the upper longitudinal mode is taken for the bare LO phonon. Find the resulting bias of \(|Z|\) for \(10^{16}\) and \(10^{17}\ \mathrm{cm^{-3}}\) undamped electrons of mass \(m=0.067\,m_e\) (a rough value).**

**Answer.** An electron displaced by \(\mathbf s\) obeys \(-m\omega^2\mathbf s=-e\mathbf E\), so \(\mathbf s=e\mathbf E/(m\omega^2)\). The polarization \(-ne\mathbf s\) adds \(-ne^2/(\varepsilon_0m\omega^2)\) to the permittivity. With \(\omega_p^2=ne^2/(\varepsilon_0\varepsilon_\infty m)\), longitudinal modes satisfy

\[
\frac{\omega_{LO}^2-\omega^2}{\omega_{TO}^2-\omega^2}-\frac{\omega_p^2}{\omega^2}=0 .
\]

Multiplying by both denominators gives

\[
\omega^4-(\omega_{LO}^2+\omega_p^2)\omega^2+\omega_p^2\omega_{TO}^2=0,
\]

whose upper root is

\[
\omega_+^2=\tfrac12\left[\omega_{LO}^2+\omega_p^2+\sqrt{(\omega_{LO}^2+\omega_p^2)^2-4\omega_p^2\omega_{TO}^2}\right].
\]

At \(10^{17}\ \mathrm{cm^{-3}}\) the plasma wavenumber is 110.8 cm⁻¹ and the upper mode lies at 295.7 cm⁻¹. The inferred charge is then 7.9% too large. At \(10^{16}\ \mathrm{cm^{-3}}\) the corresponding values are 35.0 cm⁻¹, 292.3 cm⁻¹ and 0.7%.

The low-density limit explains the trend. Put \(\omega_+^2=\omega_{LO}^2+\delta\) in the mode condition, written as \(\omega^2(\omega^2-\omega_{LO}^2)=\omega_p^2(\omega^2-\omega_{TO}^2)\). To first order in \(\omega_p^2\),

\[
\delta\simeq\omega_p^2\,\frac{\omega_{LO}^2-\omega_{TO}^2}{\omega_{LO}^2},
\qquad
\frac{\delta Z}{Z}\simeq\frac{\delta}{2(\omega_{LO}^2-\omega_{TO}^2)}=\frac{\omega_p^2}{2\omega_{LO}^2}.
\]

To this order the bias is proportional to the carrier density.

The input values are typical of GaAs near room temperature, and its static permittivity is roughly 13, in line with part (d). Doped device layers that are not fully depleted break the assumption of no free carriers. At \(10^{17}\ \mathrm{cm^{-3}}\) the bias in this model is already about five times the measurement error of part (e). The coupled modes must then be fitted, including carrier damping and, in Raman backscattering, the dependence of the electron response on wavevector. Both are neglected here; at room temperature and \(10^{17}\ \mathrm{cm^{-3}}\), the second alone raises the upper mode by about another 0.5 cm⁻¹ for the 1064 nm light of part (g), and the bias to about 9%.

## Part (g)

**How can both modes be seen in a thin film by infrared absorption? Does retardation matter in Raman backscattering at 1064 nm?**

**Answer.** Absorbed power is proportional to \(\operatorname{Im}\varepsilon\,|E|^2\). At normal incidence the field lies in the film plane and is continuous across its faces, so a film much thinner than the wavelength inside it absorbs near the pole of \(\varepsilon\), at \(\omega_{TO}\). For a line width of 2.5 cm⁻¹, \(\varepsilon\) is almost purely imaginary there, with a magnitude of about 220. The real part of the refractive index is then about 10.7, so this wavelength is about 3.5 μm rather than the 37 μm in vacuum. A free-standing film of 0.03 μm peaks at 268.0 cm⁻¹, one of 0.3 μm at 269.7 cm⁻¹, and one of 1 μm shows two maxima, near 267 and 280 cm⁻¹. Oblique p-polarized light also has a normal component, for which \(D_z\) is continuous and \(E_z=D_z/(\varepsilon_0\varepsilon)\). Its absorption varies as \(\operatorname{Im}\varepsilon/|\varepsilon|^2=\operatorname{Im}(-1/\varepsilon)\), which peaks near the zero of \(\varepsilon\), at \(\omega_{LO}\), when damping is weak.

In Raman backscattering the phonon wavevector is about twice that of the light in the crystal. Taking the refractive index as \(\sqrt{\varepsilon_\infty}\), which neglects its rise towards the band gap, gives \(Q=q/2\pi\approx6.2\times10^4\ \mathrm{cm^{-1}}\). A retarded transverse wave obeys \(\varepsilon(\omega)\omega^2=c^2q^2\), or

\[
\varepsilon_\infty(\tilde\nu_{LO}^2-\tilde\nu^2)\tilde\nu^2=Q^2(\tilde\nu_{TO}^2-\tilde\nu^2).
\]

For large \(Q\) the lower root approaches \(\tilde\nu_{TO}\). Setting \(\tilde\nu=\tilde\nu_{TO}\) on the left, and \(\tilde\nu_{TO}^2-\tilde\nu^2\simeq2\tilde\nu_{TO}\Delta\) on the right, gives the lowering

\[
\Delta\simeq\frac{\varepsilon_\infty(\tilde\nu_{LO}^2-\tilde\nu_{TO}^2)\tilde\nu_{TO}}{2Q^2}=0.005\ \mathrm{cm^{-1}},
\]

which is negligible. This holds for true backscattering only. GaAs is transparent at 1064 nm, and light reflected from the back face can add near-forward scattering, where \(Q\) is small and the line is lowered by about 6 cm⁻¹ at an internal scattering angle of 3° and by 25 to 30 cm⁻¹ at 1°. The backscattering wavevector is also only 0.0035 of \(2\pi/a\), so neighbouring cells do move nearly alike.

## Part (h)

**In a cubic lattice of polarizable point ions with charges \(\pm Q_ie\), the field at each ion is \(\mathbf E+\mathbf P/(3\varepsilon_0)\). Relate \(Z\) to \(Q_i\), and interpret the result for GaAs.**

**Answer.** Let \(\alpha\) be the summed polarizability of the two ions and \(x=\alpha/(3\varepsilon_0V)\). At \(\mathbf E=0\),

\[
V\mathbf P=Q_ie\mathbf u+\frac{\alpha\mathbf P}{3\varepsilon_0}
\quad\Rightarrow\quad
V\mathbf P=\frac{Q_ie\mathbf u}{1-x},
\]

so \(Z=Q_i/(1-x)\). With clamped ions, \(V\mathbf P=\alpha[\mathbf E+\mathbf P/(3\varepsilon_0)]\) gives \(\varepsilon_\infty-1=3x/(1-x)\). Adding 3 to both sides gives \(\varepsilon_\infty+2=3/(1-x)\), and therefore

\[
Z=Q_i\,\frac{\varepsilon_\infty+2}{3}.
\]

For GaAs this would mean \(|Q_i|=0.51\). That number belongs to the point-ion model, whereas \(Z\) is defined without it. Within the model, the rest of \(Z\) comes from electronic dipoles induced by the displacement. In general \(Z\) measures the polarization caused by a displacement, including the electronic response, so 2.2 should not be read as a static charge residing on an atom.

This model also tests part (b). Springs between nearest neighbours are added to keep the long-wave optical frequencies real; they do not alter \(Z\) or \(\varepsilon_\infty\). With the polarizabilities used here the point-dipole lattice is unstable at short wavelengths, so it checks only the long-wave algebra and does not represent a real crystal. For a zincblende lattice with \(Q_i=0.50\) and \(\varepsilon_\infty=10.19\), the dipole per displacement, from Ewald lattice sums, gives \(Z=2.032\). The phonon frequencies of the same lattice, computed at small wavevector along three directions, return 2.032 through the splitting formula each time.

## Calculated quantities

```
TEST LATTICE (dimensionless, cube edge 1)
ion charge 0.50, eps_inf 10.1942
Born charge from its definition: 2.03237
Born charge from frequencies, q along 100, 111, 123: 2.03237 2.03237 2.03237
static permittivity from response: 11.3290
static permittivity from frequencies: 11.3290
GaAs INPUTS
TO 268 cm^-1, LO 292 cm^-1, eps_inf 10.9
lattice constant (rough) 5.65 angstrom
masses Ga 69.72 u, As 74.92 u
GaAs RESULTS
primitive-cell volume 45.09 angstrom^3
reduced mass 36.113 u = 5.9967e-26 kg
angular frequency TO 5.0482e+13 rad/s
angular frequency LO 5.5003e+13 rad/s
difference of squared wavenumbers 13440 cm^-2
difference of squared frequencies 4.7687e+26 s^-2
force constants TO 152.8, LO 181.4 N/m
force-constant difference 28.60 N/m
Born charge |Z| 2.202 e = 3.528e-19 C
with conventional cube volume (mistake) 4.404 e
with eps_inf omitted (screened charge) 0.667 e
local-field charge 3Z/(eps_inf+2) 0.512 e
static permittivity 12.94
polarization for 1 pm at zero field 0.782 uC/cm^2
longitudinal field for 1 pm 0.811 MV/cm
CHANGE OF INFERRED Z
LO +1 cm^-1: +2.15 %
TO +1 cm^-1: -2.02 %
both +1 cm^-1: +0.18 %
eps_inf +1 %: +0.50 %
volume +1 %: +0.50 %
assumed errors: 0.5 cm^-1 per line, 0.1 in eps_inf
combined error: linear 1.54 %, sampled 1.54 %, i.e. 0.034 e
NEGLECTED EFFECTS
carrier mass (rough) 0.067 electron masses
n 1e+15 cm^-3: plasma 11.1 cm^-1, upper mode 292.03 cm^-1, Z bias +0.07 %
n 1e+16 cm^-3: plasma 35.0 cm^-1, upper mode 292.34 cm^-1, Z bias +0.73 %
n 1e+17 cm^-3: plasma 110.8 cm^-1, upper mode 295.74 cm^-1, Z bias +7.86 %
Raman laser 1064 nm: q/(2 pi) 6.206e+04 cm^-1
q as fraction of 2 pi/a: 3.51e-03
retardation lowers TO by 0.0051 cm^-1
thermal plasmon term 3 q^2 v^2/w_LO^2 at 300 K: 0.102
damping 2.5 cm^-1 lowers LO by 0.0027 cm^-1
```
